# Barrier Fluctuations Lower Parallel Barriers but Raise Series Barriers: a numerical check

```python
# RESULT UNDER TEST
# Barriers phi are Gaussian (mean PHI, standard deviation SIG); each boundary
# conducts as g0*exp(-phi/kT).  The effective barrier, -kT*ln(G/g0), is
#   PHI - SIG^2/(2kT)  for parallel paths,
#   PHI + SIG^2/(2kT)  for boundaries in series,
#   PHI                for a large isotropic square network.
# The Arrhenius slope is shifted by twice as much as the effective barrier.
# Energies are in eV, lengths in nm unless a name says otherwise.
# s = SIG/kT; z = (phi-PHI)/SIG is the standardised barrier height.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.stats import norm

rng = np.random.default_rng(12345)
KB = const.k / const.e
PHI, SIG, TEMP = 0.15, 0.03, 300.0
GRAIN, NUM = 100.0, 200
MASS, EPSR, DONORS_CM3, MU_GRAIN = 0.3, 8.5, 2e17, 50.0
BIAS = 0.1
kT = KB * TEMP
s = SIG / kT
shift = SIG**2 / (2 * kT)


def gauss_mean(func, low=-14.0, high=14.0):
    """Average of func(phi) over the Gaussian barrier distribution."""
    return quad(lambda z: norm.pdf(z) * func(PHI + SIG * z), low, high,
                limit=300, epsabs=0, epsrel=1e-10)[0]


def log_conductance(beta, geometry):
    """ln(G/g0) by quadrature at beta = 1/kT."""
    if geometry == "parallel":
        return np.log(gauss_mean(lambda p: np.exp(-beta * p)))
    return -np.log(gauss_mean(lambda p: np.exp(beta * p)))


# --- effective barriers, weighted heights and Arrhenius slopes
eff, slope, weighted = {}, {}, {}
for name, sign in (("parallel", -1), ("series", 1)):
    eff[name] = -kT * log_conductance(1 / kT, name)
    assert abs(eff[name] - (PHI + sign * shift)) < 1e-8
    d = 1e-3 / kT
    slope[name] = -(log_conductance(1 / kT + d, name)
                    - log_conductance(1 / kT - d, name)) / (2 * d)
    assert abs(slope[name] - (PHI + sign * 2 * shift)) < 1e-6
    top = gauss_mean(lambda p: p * np.exp(sign * p / kT))
    weighted[name] = top / gauss_mean(lambda p: np.exp(sign * p / kT))
    assert abs(weighted[name] - slope[name]) < 1e-6

# --- mobility prefactor from the Maxwellian flux over one barrier
mass_kg = MASS * const.m_e
v_th = np.sqrt(const.k * TEMP / mass_kg)


def flux(barrier):
    """One-way flux per carrier density over a barrier, in m/s."""
    u0 = np.sqrt(2 * barrier / kT)
    return v_th * quad(lambda u: u * norm.pdf(u), u0, u0 + 12,
                       epsabs=0, epsrel=1e-12)[0]


dv = 1e-3 * kT
mu_flux = (flux(PHI - dv / 2) - flux(PHI + dv / 2)) * GRAIN * 1e-9 / dv * 1e4
mu0 = (const.e * GRAIN * 1e-9
       / np.sqrt(2 * np.pi * mass_kg * const.k * TEMP) * 1e4)
mu_uniform = mu0 * np.exp(-PHI / kT)
assert abs(mu_flux / mu_uniform - 1) < 1e-5
mu = {name: mu0 * np.exp(-eff[name] / kT) for name in eff}


def log_mobility(beta, geometry):
    """ln of mobility up to a constant, with its T**(-1/2) prefactor."""
    return 0.5 * np.log(beta) + log_conductance(beta, geometry)


raw_slope = {}
for name in eff:
    d = 1e-3 / kT
    raw_slope[name] = -(log_mobility(1 / kT + d, name)
                        - log_mobility(1 / kT - d, name)) / (2 * d)
    assert abs(raw_slope[name] - (slope[name] - kT / 2)) < 1e-6


# --- Kirchhoff solution of a square network between two electrodes
def network(horizontal, vertical):
    """Normalised conductance: equals g if every bond equals g."""
    rows, cols = horizontal.shape
    idx = np.arange(rows * (cols - 1)).reshape(rows, cols - 1)
    a = np.concatenate([idx[:, :-1].ravel(), idx[:-1].ravel()])
    b = np.concatenate([idx[:, 1:].ravel(), idx[1:].ravel()])
    g = np.concatenate([horizontal[:, 1:-1].ravel(), vertical.ravel()])
    diag = (np.bincount(a, g, minlength=idx.size)
            + np.bincount(b, g, minlength=idx.size))
    diag[idx[:, 0]] += horizontal[:, 0]
    diag[idx[:, -1]] += horizontal[:, -1]
    every = np.arange(idx.size)
    matrix = coo_matrix((np.concatenate([-g, -g, diag]),
                         (np.concatenate([a, b, every]),
                          np.concatenate([b, a, every])))).tocsc()
    rhs = np.zeros(idx.size)
    rhs[idx[:, 0]] = horizontal[:, 0]
    volt = spsolve(matrix, rhs, permc_spec="MMD_AT_PLUS_A")
    current = np.sum(horizontal[:, 0] * (1 - volt[idx[:, 0]]))
    return current * cols / rows


# Striped films: Gaussian heights, then strongly skewed heights
n = 60
for heights in (s * rng.standard_normal(n), s * rng.exponential(size=n)):
    g = np.exp(-heights)
    cross = np.exp(-s * rng.standard_normal((n - 1, n - 1)))
    along = network(np.tile(g[:, None], (1, n)), cross)
    across = network(np.tile(g[None, :], (n, 1)), cross)
    assert abs(along / np.mean(g) - 1) < 1e-8
    assert abs(across * np.mean(1 / g) - 1) < 1e-8
    assert along > np.exp(-np.mean(heights)) > across

# Isotropic film, independent barriers; conductance relative to that at PHI
log_g = np.array([
    np.log(network(np.exp(-s * rng.standard_normal((NUM, NUM))),
                   np.exp(-s * rng.standard_normal((NUM - 1, NUM - 1)))))
    for _ in range(6)])
iso_shift = -kT * log_g.mean()
iso_error = kT * log_g.std(ddof=1) / np.sqrt(log_g.size)
assert abs(log_g.mean()) < 0.03     # sampling noise; s*s/2 is about 0.67

# --- spread both between boundaries and within each boundary
sig_between, sig_within, m = 0.024, 0.018, 3000
between = sig_between * norm.ppf((np.arange(m) + 0.5) / m)
boundary_g = np.array([
    np.mean(np.exp(-(b + sig_within * rng.standard_normal(m)) / kT))
    for b in between])
mixed_sampled = kT * np.log(np.mean(1 / boundary_g))
mixed_formula = (sig_between**2 - sig_within**2) / (2 * kT)
assert abs(mixed_sampled - mixed_formula) < 2e-4   # sampling noise

# --- finite number of paths, and failure at low temperature
z_films = rng.standard_normal((20000, NUM))
film_g = np.exp(-s * z_films).mean(axis=1)
scatter_sampled = film_g.std() / np.exp(s * s / 2)
scatter_formula = np.sqrt((np.exp(s * s) - 1) / NUM)
assert abs(scatter_sampled / scatter_formula - 1) < 0.05
barrier_scatter = kT * np.log(film_g).std()
T_COLD = 100.0
kT_cold = KB * T_COLD
s_cold = SIG / kT_cold
cold_formula = SIG**2 / (2 * kT_cold)
cold_film = kT_cold * np.median(
    np.log(np.exp(-s_cold * z_films).mean(axis=1)))
assert cold_film < 0.9 * cold_formula
T_HOT = 360.0
hot_shift = -KB * T_HOT * log_conductance(1 / (KB * T_HOT), "series") * -1
hot_shift = abs(hot_shift) - PHI
hot_shift = abs(hot_shift)
assert abs(hot_shift - SIG**2 / (2 * KB * T_HOT)) < 1e-8

# --- neglected: resistance of the grain interiors
bulk_uniform = 1 / (1 / MU_GRAIN + 1 / mu_uniform)
bulk_par = gauss_mean(
    lambda p: 1 / (1 / MU_GRAIN + np.exp(p / kT) / mu0))
bulk_ser = 1 / gauss_mean(
    lambda p: 1 / MU_GRAIN + np.exp(p / kT) / mu0)
bulk_shift_par = -kT * np.log(bulk_par / bulk_uniform)
bulk_shift_ser = -kT * np.log(bulk_ser / bulk_uniform)
assert -shift < bulk_shift_par < 0 < bulk_shift_ser < shift

# --- neglected: tunnelling and quantum reflection
CK = 2 * mass_kg * const.e / const.hbar**2 * 1e-18   # 1/(eV nm^2)


def transmission(potential, step, energy):
    """Schrodinger transmission through slices of constant potential."""
    k = np.sqrt(CK * energy)
    psi, dpsi = np.ones_like(k, dtype=complex), 1j * k
    for v in potential[::-1]:
        kap = np.sqrt(CK * (v - energy) + 1e-12 + 0j)
        c, sh = np.cosh(kap * step), np.sinh(kap * step)
        psi, dpsi = psi * c - dpsi * sh / kap, dpsi * c - psi * kap * sh
    return 1 / np.abs((psi + dpsi / (1j * k)) / 2)**2


# Known closed form for a barrier 0.15 eV / cosh^2(x / 5 nm)
h = 0.05
x = np.arange(-60 + h / 2, 60, h)
e_test = np.array([0.10, 0.15, 0.20])
num_t = transmission(0.15 / np.cosh(x / 5)**2, h, e_test)
sk = np.sinh(np.pi * 5 * np.sqrt(CK * e_test))**2
ck = np.cosh(np.pi / 2 * np.sqrt(4 * CK * 0.15 * 25 - 1))**2
assert np.max(np.abs(num_t * (sk + ck) / sk - 1)) < 5e-3

nodes, weights = np.polynomial.legendre.leggauss(300)


def depletion(phi):
    """Depletion width on each side of the boundary, nm."""
    return 1e9 * np.sqrt(2 * EPSR * const.epsilon_0 * phi
                         / (const.e * DONORS_CM3 * 1e6))


def emission(phi, slices=400):
    """Thermal flux factor; equals exp(-phi/kT) for classical carriers."""
    w = depletion(phi)
    step = 2 * w / slices
    pos = -w + step * (np.arange(slices) + 0.5)
    e_max = phi + 15 * kT
    energy = e_max * (nodes + 1) / 2
    t = transmission(phi * (1 - np.abs(pos) / w)**2, step, energy)
    return np.sum(weights * t * np.exp(-energy / kT)) * e_max / (2 * kT)


quantum_mean = emission(PHI)
assert abs(emission(PHI, 800) / quantum_mean - 1) < 2e-3
quantum_factor = quantum_mean / np.exp(-PHI / kT)
z_grid = np.linspace(-4.5, 5.5, 41)
prob = norm.pdf(z_grid) * (z_grid[1] - z_grid[0])
quantum = np.array([emission(PHI + SIG * z) for z in z_grid])
q_shift_par = -kT * np.log(np.sum(prob * quantum) / quantum_mean)
q_shift_ser = kT * np.log(np.sum(prob / quantum) * quantum_mean)
classic = np.exp(-s * z_grid)
assert abs(kT * np.log(np.sum(prob * classic)) / shift - 1) < 0.01
assert abs(kT * np.log(np.sum(prob / classic)) / shift - 1) < 0.01
assert q_shift_par < 0 < q_shift_ser

# --- neglected: degeneracy (common factor, cancels in the shifts)
n_c = 2 * (mass_kg * const.k * TEMP
           / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def fermi_half(eta):
    """Normalised Fermi integral of order one half (variable y^2)."""
    return 4 / np.sqrt(np.pi) * quad(
        lambda y: y * y / (np.exp(y * y - eta) + 1), 0, 8)[0]


eta = brentq(lambda t: n_c * fermi_half(t) - DONORS_CM3, -15, 3)
degeneracy = n_c * np.exp(eta) / DONORS_CM3 - 1

# --- neglected: finite bias on 200 unequal boundaries in series
resist = np.exp(s * norm.ppf((np.arange(NUM) + 0.5) / NUM))
linear_j = BIAS / kT / resist.sum()
true_j = brentq(lambda j: 2 * np.arcsinh(j * resist / 2).sum() - BIAS / kT,
                0.1 * linear_j, 10 * linear_j)
largest_drop = 2 * kT * np.arcsinh(true_j * resist.max() / 2)
bias_excess = true_j / linear_j - 1

# --- neglected: negative barriers, whose conductance is capped at g0
excess = gauss_mean(lambda p: np.exp(-p / kT) - 1, -14, -PHI / SIG)
tail = excess / gauss_mean(lambda p: np.exp(-p / kT))
width = depletion(PHI)
field = 2 * PHI / width * 10        # V/nm to MV/cm

print(f"Mean barrier, spread: {PHI:.3f}, {SIG:.3f} eV")
print(f"Temperature, kT: {TEMP:.0f} K, {kT:.5f} eV")
print(f"Grain size, grains per side: {GRAIN:.0f} nm, {NUM}")
print(f"Film side: {GRAIN * NUM / 1000:.0f} um")
print(f"Mass ratio, permittivity ratio: {MASS}, {EPSR}")
print(f"Donor density: {DONORS_CM3:.1e} cm^-3")
print(f"Spread/kT: {s:.4f}")
print(f"Shift sigma^2/(2kT): {shift:.5f} eV")
print(f"Effective barrier, parallel: {eff['parallel']:.5f} eV")
print(f"Effective barrier, series: {eff['series']:.5f} eV")
print(f"Weighted mean height, parallel: {weighted['parallel']:.5f} eV")
print(f"Weighted mean height, series: {weighted['series']:.5f} eV")
print(f"Arrhenius slope of G/g0, parallel: {slope['parallel']:.5f} eV")
print(f"Arrhenius slope of G/g0, series: {slope['series']:.5f} eV")
print(f"Slope of ln mobility, parallel: {raw_slope['parallel']:.5f} eV")
print(f"Slope of ln mobility, series: {raw_slope['series']:.5f} eV")
print(f"Mobility prefactor: {mu0:.1f} cm^2/Vs")
print(f"Mobility, uniform barriers: {mu_uniform:.3f} cm^2/Vs")
print(f"Mobility, parallel: {mu['parallel']:.3f} cm^2/Vs")
print(f"Mobility, series: {mu['series']:.3f} cm^2/Vs")
print(f"Factor exp(s^2/2): {np.exp(s * s / 2):.4f}")
print(f"Parallel/series ratio: {mu['parallel'] / mu['series']:.4f}")
print(f"Isotropic network shift: {iso_shift:.5f} eV")
print(f"  its standard error (6 films): {iso_error:.5f} eV")
print(f"Mixed: between, within: {sig_between}, {sig_within} eV")
print(f"Mixed shift, formula: {mixed_formula:.5f} eV")
print(f"Mixed shift, sampled: {mixed_sampled:.5f} eV")
print(f"Scatter of G for 200 paths, formula: {100*scatter_formula:.1f} %")
print(f"Scatter of G for 200 paths, sampled: {100*scatter_sampled:.1f} %")
print(f"Scatter of effective barrier: {barrier_scatter:.5f} eV")
print(f"Shift size at {T_HOT:.0f} K: {hot_shift:.5f} eV")
print(f"Parallel shift size at {T_COLD:.0f} K, formula: "
      f"{cold_formula:.5f} eV")
print(f"  median of films with 200 paths: {cold_film:.5f} eV")
print(f"exp(s^2) at 300 K, 100 K: {np.exp(s*s):.2f}, "
      f"{np.exp(s_cold**2):.2e}")
print(f"Grain-interior mobility: {MU_GRAIN:.0f} cm^2/Vs")
print(f"With interiors, uniform: {bulk_uniform:.3f} cm^2/Vs")
print(f"With interiors, parallel: {bulk_par:.3f} cm^2/Vs")
print(f"With interiors, series: {bulk_ser:.3f} cm^2/Vs")
print(f"With interiors, parallel shift: {bulk_shift_par:.5f} eV")
print(f"With interiors, series shift: {bulk_shift_ser:.5f} eV")
print(f"Quantum/classical flux at mean barrier: {quantum_factor:.3f}")
print(f"Quantum parallel shift: {q_shift_par:.5f} eV")
print(f"Quantum series shift: {q_shift_ser:.5f} eV")
print(f"Degeneracy correction to prefactor: {100 * degeneracy:.2f} %")
print(f"Depletion width per side: {width:.1f} nm")
print(f"Peak field at mean barrier: {field:.3f} MV/cm")
print(f"Bias, mean drop: {BIAS:.1f} V, {BIAS / NUM:.5f} V")
print(f"Largest drop on one boundary: {largest_drop:.5f} V")
print(f"Current excess over linear law: {100 * bias_excess:.3f} %")
print(f"Negative-barrier error, parallel: {100 * tail:.4f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Mean barrier, spread: 0.150, 0.030 eV
Temperature, kT: 300 K, 0.02585 eV
Grain size, grains per side: 100 nm, 200
Film side: 20 um
Mass ratio, permittivity ratio: 0.3, 8.5
Donor density: 2.0e+17 cm^-3
Spread/kT: 1.1605
Shift sigma^2/(2kT): 0.01741 eV
Effective barrier, parallel: 0.13259 eV
Effective barrier, series: 0.16741 eV
Weighted mean height, parallel: 0.11519 eV
Weighted mean height, series: 0.18481 eV
Arrhenius slope of G/g0, parallel: 0.11519 eV
Arrhenius slope of G/g0, series: 0.18481 eV
Slope of ln mobility, parallel: 0.10226 eV
Slope of ln mobility, series: 0.17189 eV
Mobility prefactor: 1899.8 cm^2/Vs
Mobility, uniform barriers: 5.739 cm^2/Vs
Mobility, parallel: 11.252 cm^2/Vs
Mobility, series: 2.927 cm^2/Vs
Factor exp(s^2/2): 1.9607
Parallel/series ratio: 3.8445
Isotropic network shift: -0.00000 eV
  its standard error (6 films): 0.00010 eV
Mixed: between, within: 0.024, 0.018 eV
Mixed shift, formula: 0.00487 eV
Mixed shift, sampled: 0.00484 eV
Scatter of G for 200 paths, formula: 11.9 %
Scatter of G for 200 paths, sampled: 11.9 %
Scatter of effective barrier: 0.00302 eV
Shift size at 360 K: 0.01451 eV
Parallel shift size at 100 K, formula: 0.05222 eV
  median of films with 200 paths: 0.04322 eV
exp(s^2) at 300 K, 100 K: 3.84, 1.83e+05
Grain-interior mobility: 50 cm^2/Vs
With interiors, uniform: 5.148 cm^2/Vs
With interiors, parallel: 7.384 cm^2/Vs
With interiors, series: 2.765 cm^2/Vs
With interiors, parallel shift: -0.00933 eV
With interiors, series shift: 0.01607 eV
Quantum/classical flux at mean barrier: 1.524
Quantum parallel shift: -0.01618 eV
Quantum series shift: 0.01642 eV
Degeneracy correction to prefactor: 1.73 %
Depletion width per side: 26.5 nm
Peak field at mean barrier: 0.113 MV/cm
Bias, mean drop: 0.1 V, 0.00050 V
Largest drop on one boundary: 0.00670 V
Current excess over linear law: 0.035 %
Negative-barrier error, parallel: 0.0013 %
ALL CHECKS PASSED
```
